# Building and Checking a Pearson IV Implant Profile from Four Moments

## The result

Let $x$ be depth below a crystal surface, $R_p$ the mean depth of the implanted ions (the projected range), and $\sigma$ the standard deviation (the straggle). In the reduced depth $u=(x-R_p)/\sigma$, let $f(u)$ be the probability density, $\gamma=\langle u^3\rangle$ the skewness and $\beta=\langle u^4\rangle$ the kurtosis, which is 3 for a Gaussian. The Pearson equation

$$\frac{f'(u)}{f(u)}=\frac{u-a}{b_0+b_1u+b_2u^2} \tag{1}$$

reproduces the four moments, provided $A=10\beta-12\gamma^2-18$ is not zero, with

$$a=b_1=-\frac{\gamma(\beta+3)}{A},\quad b_0=-\frac{4\beta-3\gamma^2}{A},\quad b_2=-\frac{2\beta-3\gamma^2-6}{A}. \tag{2}$$

The solution is of type IV, smooth and positive at every depth, when the denominator has no real root: $a^2-4b_0b_2<0$. For moments that a distribution can have, this means

$$\gamma^2<32,\qquad \beta>\beta_c=\frac{39\gamma^2+48+6(\gamma^2+4)^{3/2}}{32-\gamma^2}. \tag{3}$$

The symmetric case $\gamma=0$ is included here as a limit of type IV. The profile is defined on the whole line; the surface at $x=0$ is treated afterwards as a correction.

## From moments to equations

Write $D(u)=b_0+b_1u+b_2u^2$ and $\mu_n=\int u^nf\,du$. Multiplying (1) by $u^nDf$ and integrating gives

$$\int u^nDf'\,du=\mu_{n+1}-a\mu_n.$$

Integrate the left side by parts. If $u^nDf$ vanishes at both ends, the derivative moves onto $u^nD$ with a minus sign, so

$$nb_0\mu_{n-1}+(n+1)b_1\mu_n+(n+2)b_2\mu_{n+1}=a\mu_n-\mu_{n+1}. \tag{4}$$

Four unknowns need $n=0,1,2,3$. The strongest boundary condition is then $u^5f\to0$, which has to be confirmed once $f$ is known.

## A small example by hand

Take $\gamma=-0.5$ and $\beta=3.8$. By the definition of $u$, the moments are $(\mu_0,\dots,\mu_4)=(1,0,1,-0.5,3.8)$. Equation (4) gives in turn:

- $n=0$: $b_1=a$.
- $n=1$: $b_0+3b_2=-1$.
- $n=2$: $3a-2b_2=a+0.5$, hence $a=0.25+b_2$.
- $n=3$: $3b_0-2a+19b_2=-0.5a-3.8$, hence $3b_0-1.5a+19b_2=-3.8$.

Substitute $b_0=-1-3b_2$ and $a=0.25+b_2$ into the last line:

$$-3-9b_2-0.375-1.5b_2+19b_2=-3.8,$$

so $8.5\,b_2=-0.425$. Therefore $b_2=-0.05$, $a=0.20$ and $b_0=-0.85$.

The discriminant is $0.20^2-4(-0.85)(-0.05)=0.04-0.17=-0.13$. It is negative, so the denominator has no real root. Completing the square shows the same thing:

$$-0.85+0.2u-0.05u^2=-0.05\left[(u-2)^2+13\right].$$

To integrate (1), put $v=u-2$, so that $u-0.2=v+1.8$:

$$\frac{d\ln f}{dv}=-20\,\frac{v}{v^2+13}-\frac{36}{v^2+13}.$$

The first term integrates to $-10\ln(v^2+13)$ and the second to $-(36/\sqrt{13})\arctan(v/\sqrt{13})$. With $t=(u-2)/\sqrt{13}$ and the constants collected in $K$,

$$f(u)=K(1+t^2)^{-10}\exp(-9.985\arctan t).$$

The arctangent factor is larger at negative $t$, on the shallow side. The power and the arctangent together place the maximum at $u=a=0.2$, where the numerator of (1) vanishes. Since $D<0$, $f$ rises before this point and falls after it. Far away $f$ falls as $|u|^{-20}$, so $u^5f\to0$ and the integration by parts was allowed. This power is reached slowly: the local slope $d\ln f/d\ln|u|=u(u-a)/D$ is $-6.9$ at $u=-4$ and $-13.3$ at $u=3.2$.

## The coefficients in general

With $(\mu_0,\dots,\mu_4)=(1,0,1,\gamma,\beta)$, equation (4) becomes

$$b_1=a,\qquad b_0=-(1+3b_2),\qquad 2a=-\gamma(1+4b_2),$$

$$3b_0+3a\gamma+\beta(1+5b_2)=0.$$

Insert the second and third relations into the fourth:

$$-3-9b_2-\tfrac32\gamma^2(1+4b_2)+\beta+5\beta b_2=0.$$

Collecting $b_2$ gives $b_2(5\beta-6\gamma^2-9)=3+\tfrac32\gamma^2-\beta$. Multiplication by 2 yields the $b_2$ of (2), provided $A\ne0$. The others follow from

$$1+3b_2=\frac{4\beta-3\gamma^2}{A},\qquad 1+4b_2=\frac{2\beta+6}{A}.$$

A negative $\gamma$ with $A>0$ makes $a$ positive. For a type IV profile the peak is at $u=a$ and then lies deeper than the mean; for other types $a$ can lie outside the range where the density exists.

## When is the profile of type IV?

Set $g=\gamma^2$. From (2),

$$a^2-4b_0b_2=-\frac{Q}{A^2},\qquad Q=4(4\beta-3g)(2\beta-3g-6)-g(\beta+3)^2.$$

The discriminant is negative when $Q>0$. Expansion gives

$$Q=(32-g)\beta^2-(78g+96)\beta+36g^2+63g. \tag{5}$$

As a quadratic in $\beta$, $Q$ has the discriminant

$$(78g+96)^2-4(32-g)(36g^2+63g)=144(g+4)^3.$$

Its square root is $12(g+4)^{3/2}$, and the quadratic formula gives $\beta_c$ in (3) as the upper root for $g<32$.

The lower root must also be dealt with. Any distribution with zero mean and unit variance obeys

$$0\le\langle(u^2-\gamma u-1)^2\rangle=\beta+g+1-2g-2=\beta-g-1,$$

so $\beta\ge1+g$. At this smallest allowed kurtosis, (5) gives

$$Q(1+g)=-64-48g-12g^2-g^3=-(g+4)^3<0.$$

For $g<32$ the parabola opens upward, so $1+g$ lies between its roots. An allowed $\beta$ with $Q>0$ must therefore exceed the upper root. For $g=32$, $Q$ is a decreasing straight line, already negative at $1+g$. For $g>32$ the parabola opens downward, is positive at $\beta=0$ and negative at $1+g$, and so stays negative beyond. No type IV profile exists in either case.

This rule was tested on 3000 random moment pairs, with $g$ between 0 and 40 and $\beta$ above $1+g$. The coefficients were found by solving (4) numerically, and the roots of $D$ were inspected. The presence or absence of real roots agreed with (3) every time; 710 pairs were of type IV.

## Why the four moments come out right

In the type IV region, $4\beta-3g\ge4+g>0$. Since $Q>0$, the other factor $2\beta-3g-6$ must be positive too. Then

$$A=5(2\beta-3g-6)+3g+12>0,$$

so $b_2<0$, and

$$\frac15-|b_2|=\frac{3g+12}{5A}>0. \tag{6}$$

At large $|u|$, (1) tends to $f'/f\approx1/(b_2u)$, hence $f\propto|u|^{1/b_2}$ with $1/b_2<-5$. The fourth moment is finite and all boundary terms in (4) vanish.

It remains to show that the constructed density has the requested moments. Apply (4) to its own moments, with the coefficients now given:

- $n=0$: $(1+2b_2)\mu_1=0$, so $\mu_1=0$.
- $n=1$: $(1+3b_2)\mu_2=-b_0=1+3b_2$, so $\mu_2=1$.
- $n=2$: $(1+4b_2)\mu_3=-2a=\gamma(1+4b_2)$, so $\mu_3=\gamma$.
- $n=3$: $(1+5b_2)\mu_4=-3b_0-3a\gamma=\beta(1+5b_2)$, so $\mu_4=\beta$.

Each division is allowed because (6) makes all four brackets positive.

## The closed form and its normalization

Let $\Delta=4b_0b_2-a^2>0$. Completing the square gives $D=b_2[(u-c)^2+w^2]$, with

$$c=-\frac{a}{2b_2},\qquad w=\frac{\sqrt\Delta}{2|b_2|}.$$

Split the numerator as $u-a=(u-c)+(c-a)$ and integrate:

$$\ln f=\frac1{2b_2}\ln[(u-c)^2+w^2]+\frac{c-a}{b_2w}\arctan\frac{u-c}{w}+\text{const}.$$

With $t=(u-c)/w$ this is

$$f=K(1+t^2)^{-m}e^{-\nu\arctan t},\quad m=-\frac1{2b_2},\quad \nu=-\frac{a(1+2b_2)}{b_2\sqrt\Delta}. \tag{7}$$

The expression for $\nu$ uses $c-a=-a(1+2b_2)/(2b_2)$ and $b_2w=-\sqrt\Delta/2$.

For the normalization put $t=\tan\theta$. Then $du=w\,d\theta/\cos^2\theta$ and $(1+t^2)^{-m}=\cos^{2m}\theta$, so

$$\frac1K=w\int_{-\pi/2}^{\pi/2}\cos^{2m-2}\theta\;e^{-\nu\theta}\,d\theta. \tag{8}$$

Near the validity limit with $\gamma\ne0$, $\Delta\to0$ and $\nu$ grows without bound. It is then safer to compute the logarithm of the integrand, subtract the value of $\ln(f/K)$ at $u=a$, and only then exponentiate. The subtracted constant is restored in $\ln K$, and $f$ is evaluated as the exponential of $\ln K-m\ln(1+t^2)-\nu\arctan t$. $K$ itself should not be formed there: for $\gamma=-0.5$ and $\beta=\beta_c+10^{-3}$, $\ln K\approx-818$, so $K$ underflows in double precision. Closer still, the integrand of (8) shrinks to a narrow spike at $\tan\theta=-\nu/(2m-2)$, a distance of about $(2m-2)/|\nu|$ from one end of the interval, and the quadrature has to be subdivided on that scale. For $\gamma=-0.5$, adaptive quadrature with default tolerances over the whole interval can miss the spike from about $\beta_c+10^{-5}$ on, erratically and depending on how the integrand is scaled, and a single split at the peak loses about half of the area at $\beta_c+10^{-6}$. The symmetric case has the same difficulty: for $\gamma=0$ and $\beta\to3$, $m$ grows without bound and the spike sits at $\theta=0$ with a width of about $1/\sqrt{2m}$; at $\beta=3+10^{-7}$ it is missed with or without the split.

Two limits show what the kurtosis does. For $\gamma=0$, $\beta_c=3$ and $a=\nu=0$. As $\beta\to3$ from above, $b_2\to0$ and $b_0\to-1$, so (1) becomes $f'/f=-u$, the Gaussian. In the opposite limit, $\beta\to\infty$ at fixed $\gamma$, $b_2\to-1/5$: the tail approaches $|u|^{-5}$, where the fourth moment would cease to exist.

The algorithm is:

1. Check $\gamma^2<32$ and $\beta>\beta_c$; otherwise reject type IV.
2. Compute $a,b_0,b_2$ from (2), then $m,c,w,\nu$.
3. Obtain $\ln K$ from (8).
4. Return $p(x)=f[(x-R_p)/\sigma]/\sigma$ and, for dose $N$, the concentration $C(x)=Np(x)$.
5. Verify the moments by integration over depth.

## An aluminium implant in 4H-SiC

Take $R_p=220$ nm, $\sigma=55$ nm, $\gamma=-0.5$ and $\beta=3.8$. The first three are rough, rounded values for aluminium at about 200 keV. The kurtosis is chosen so that the profile is of type IV. For an amorphous SiC target without channelling, binary-collision estimates give a kurtosis of only about 3.1 to 3.4 with a skewness of about $-0.5$ to $-0.65$, depending on the electronic stopping, and such moments fail the test (3). In such estimates, lowering the electronic stopping by a quarter also raises the range by nearly 30 nm and the straggle by about 12 nm. The depths found below therefore illustrate the method and are not predictions for a real implant. The reduced profile is the one found by hand. The limit (3) is

$$\beta_c=\frac{9.75+48+6(4.25)^{3/2}}{31.75}=3.475,$$

so the test is passed. Equation (8) gives $K=0.03859$.

For the check, integrate over depth $M_n=\int x^np(x)\,dx$ for $n=0,\dots,4$. With $M_0=1$, the mean is $M_1$ and the central moments are

$$V=M_2-M_1^2,\qquad T=M_3-3M_1M_2+2M_1^3,$$

$$F=M_4-4M_1M_3+6M_1^2M_2-3M_1^4.$$

The straggle is $\sqrt V$, the skewness $T/V^{3/2}$ and the kurtosis $F/V^2$. Adaptive quadrature, with the line split at $R_p$ and $R_p\pm5\sigma$, returns unit area, 220.000 nm, 55.000 nm, $-0.5000$ and 3.8000. These integrals use depth as variable, whereas (8) uses an angle, so the unit area also tests the normalization. Five further moment pairs, listed in the numerical output, were recovered equally well.

The peak is at $220+0.2\times55=231$ nm. Let the dose be $10^{14}$ cm$^{-2}$. Since 55 nm is $5.5\times10^{-6}$ cm, $N/\sigma=1.82\times10^{19}$ cm$^{-3}$; multiplied by $f(a)=0.424$ this gives a peak concentration of $7.7\times10^{18}$ cm$^{-3}$.

Take a uniform donor background of $10^{16}$ cm$^{-3}$. The metallurgical junction, where the aluminium concentration equals this value, lies at 396 nm. At the surface the model still gives $3.5\times10^{16}$ cm$^{-3}$, so there is no second crossing on the shallow side. A Gaussian with the same range, straggle and dose puts the deep junction at 420 nm; it falls to $2.4\times10^{15}$ cm$^{-3}$ at the surface and so also crosses the background at 20 nm. Although the Pearson peak is 11 nm deeper than the Gaussian one, its deep flank falls soon enough to make the junction 24 nm shallower. This difference depends on the chosen kurtosis: with the other three moments fixed, the junction lies at 379 nm for $\beta=3.48$ and at 422 nm, slightly deeper than the Gaussian one, for $\beta=4.5$.

## What a failed test means

Keep the range, straggle and skewness, and lower the kurtosis to 3.42. The discriminant becomes $+0.032$, with $b_2=-0.0068$. Both roots of $D$ lie at positive $u$, because their product $b_0/b_2$ and sum $-a/b_2$ are positive. The density lives on the shallow side of the nearer root and ends at 475 nm. This is Pearson type VI.

At $\beta=3.30$, $b_2=+0.0125$ and the product of the roots is negative. There is now a root on each side of the mean, and the density is confined between them, ending at 407 nm on the deep side. This is type I.

Quadrature over these restricted supports still returns the requested four moments. The failed discriminant therefore does not make the moments impossible. In these two cases it says that this family can match them only with a profile that stops at a finite depth, and that (7) does not apply. Raising $\beta$ until the test passes gives a smooth tail, but it changes the fourth moment and should be stated as a change of input.

## The surface and the real implant

The part of the example at $x<0$ contains 0.115% of the ions. It changes the range and straggle of the remainder little, to 220.3 nm and 54.3 nm, but the skewness becomes $-0.41$ and the kurtosis 3.38. The kurtosis is sensitive because it contains a fourth power: every removed ion has $|u|\ge4$, so together they contributed at least $0.00115\times4^4=0.29$ to the original value of 3.8. The remaining moments still pass the type IV test, whose limit is now 3.32, but with a much smaller margin. Moments taken from ions at rest inside the solid are thus not quite the inputs of a whole-line profile: a type IV profile built from the remaining moments puts the junction at 387 nm instead of 396 nm.

The chosen energy, range and dose are in the regime of a moderate aluminium implant for p-type 4H-SiC; implants at several energies can be combined to give a flatter profile. The moments used so far assume that no ions are channelled along open crystal directions. For the values assumed below, this affects the junction more than diffusion or partial activation does. Suppose that 2% of the ions form an exponential tail of decay length 100 nm, starting at the peak. These are illustrative values; the real tail depends on crystal orientation, beam alignment and damage. The tail starts at $0.02\times10^{14}/10^{-5}=2\times10^{17}$ cm$^{-3}$ and needs $100\ln20=300$ nm to fall to the background. The junction moves from 396 to 531 nm, a shift of 135 nm that far exceeds the difference between the Pearson and Gaussian results. A profile built from the moments without channelling thus describes the main peak but not the junction. If the tail is included in the moments, they become 222.2 nm, 58.4 nm, $+0.15$ and 7.52, and these are of type IV. That profile puts the junction at 519 nm, close to 531 nm, but moves the peak to 221 nm and raises it to $8.3\times10^{18}$ cm$^{-3}$. For these values one four-moment profile does not reproduce peak and tail together.

Annealing has a smaller effect for the values assumed here. With diffusivity $D_{\rm Al}=10^{-16}$ cm$^2$/s for 1800 s, the spread is $\sqrt{2D_{\rm Al}\tau}=6.0$ nm, where $\tau$ is the anneal time. Variances add under diffusion with constant $D_{\rm Al}$ and no surface effect, so the straggle becomes $\sqrt{55^2+6^2}=55.3$ nm and the junction moves 1.3 nm deeper. This diffusivity is an assumed value, not tied to an anneal temperature; at $10^{-15}$ and $10^{-14}$ cm$^2$/s the same calculation gives about 13 and 98 nm. If half of the aluminium is electrically active at every depth, the junction defined by active dopants is 9 nm shallower. Both shifts refer to the profile without the channelled tail; with that tail, half activation moves the junction by $100\ln2=69$ nm and diffusion by only 0.2 nm. The calculated profile is a chemical concentration, not a hole density: aluminium acceptors in 4H-SiC are only partly ionized at room temperature.

## Numbers as computed

```
random moment sets: 3000, type IV among them: 710
skew  kurt  limit  quadrature skew, kurt  largest moment error
-0.50  3.80   3.4746  -0.500000   3.800000  1.3e-15
-0.50  3.50   3.4746  -0.500000   3.500000  7.1e-15
 0.00  4.00   3.0000   0.000000   4.000000  8.9e-16
 1.00  6.00   4.9704   1.000000   6.000000  2.2e-16
 1.50  9.00   7.7143   1.500000   9.000000  4.8e-14
-2.00 14.00  12.1344  -2.000000  14.000000  3.6e-15
input range 220.0 nm, straggle 55.0 nm
input skewness -0.50, kurtosis 3.80
dose 1.0e+14 cm^-2, background 1.0e+16 cm^-3
A = 17.0000
a = 0.20000, b0 = -0.85000, b2 = -0.05000 (reduced depth)
discriminant a^2-4*b0*b2 = -0.13000
kurtosis limit for type IV = 3.47463
m = 10.0000, c = 2.0000, w = 3.60555, nu = 9.98460
normalization K = 3.858712e-02 (reduced depth)
tail power 1/b2 = -20.000
quadrature area = 1.00000000
quadrature range = 220.000000 nm
quadrature straggle = 55.000000 nm
quadrature skewness = -0.5000000
quadrature kurtosis = 3.8000000
peak depth = 231.000 nm
peak concentration = 7.7175e+18 cm^-3
concentration at 0 nm = 3.537e+16 cm^-3
concentration at 100 nm = 7.418e+17 cm^-3
concentration at 200 nm = 6.452e+18 cm^-3
concentration at 300 nm = 2.505e+18 cm^-3
concentration at 400 nm = 7.322e+15 cm^-3
junction depth, Pearson IV = 395.90 nm
junction depth, Gaussian = 419.62 nm
kurtosis 3.42: b2 -0.006818, discriminant 0.03242, end 474.6 nm
kurtosis 3.30: b2 0.012500, discriminant 0.12078, end 407.1 nm
fraction above surface = 0.1150 percent
kept part: range 220.292 nm, straggle 54.344 nm
kept part: skewness -0.4116, kurtosis 3.3844
type IV limit at kept skewness = 3.3203
assumed channelled part 2.0 percent, tail 100 nm
junction shift, channelling = 134.68 nm
assumed D 1.0e-16 cm^2/s, anneal 1800 s
diffusion spread 6.00 nm, new straggle 55.326 nm
junction shift, diffusion = 1.30 nm
assumed active part = 50 percent
junction shift, activation = -9.32 nm
```
